# Upward March of Lindhard's Damage-Energy Equation with an Energy-Balance Check: a program that tests the result

```python
"""Lindhard partition of recoil energy for silicon atoms in silicon.
Result under test: damage energy nu and electronic energy eta, marched upward
in recoil energy, satisfy nu + eta = E when their low-energy starts agree.
eps: reduced energy; x: scattering variable; transfer = x*x/eps;
k: reduced electronic stopping / sqrt(eps); f: reduced scattering function;
fraction y = nu/E, electronic fraction z = eta/E; u = transfer/energy.
The march uses linear interpolation on a logarithmic grid. Independent checks
use the original integral equation and a random walk of an energy quantum."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.special import gamma

# Silicon inputs and reduced units
Z, mass_u = 14, 28.0855
displacement_eV, binding_eV = 15.0, 4.6       # rough values
e2 = const.e**2 / (4*np.pi*const.epsilon_0)   # J m
bohr = const.physical_constants["Bohr radius"][0]
v_bohr = const.alpha * const.c
mass = mass_u * const.atomic_mass
screen = (9*np.pi**2/128)**(1/3) * bohr / np.sqrt(2*Z**(2/3))
eps_per_eV = screen*const.e/(2*Z**2*e2)
speed_unit = np.sqrt(2*const.e/eps_per_eV/mass)
stop_unit = (8*np.pi*e2*bohr*Z**(1/6)*Z**2
             / (2*Z**(2/3))**1.5*speed_unit/v_bohr)
k_si = stop_unit/const.e*eps_per_eV/(np.pi*screen**2)
TF = (1.309, 1/3, 2/3)
LJ = (2.92, 0.191, 0.512)


def scatter(x, model=TF):
    lam, m, q = model
    return lam*x**(1-2*m)*(1+(2*lam*x**(2*(1-m)))**q)**(-1/q)


# Rutherford limit in physical units
energy_J = 1e10*const.e
eps_high = 1e10*eps_per_eV
x_high = 1e4
transfer_J = energy_J*(x_high/eps_high)**2
model_cs = (np.pi*screen**2*scatter(x_high)/(2*x_high**3)
            * eps_high**2/energy_J)
rutherford_cs = np.pi*Z**4*e2**2/(energy_J*transfer_J**2)
assert abs(model_cs/rutherford_cs-1) < 1e-3


# Low-energy series for the atomic fraction
def collision_number(p):
    beta = gamma(-1/3)*gamma(p+1)/gamma(p+2/3)
    return -3-beta-1/(p-1/3)


def collision_integrand(v, p):
    return 3/v**2*(-np.expm1(p*np.log1p(-v**3))-v**(3*p))


for power in (7/6, 4/3, 3/2):
    direct = quad(collision_integrand, 0, 1, args=(power,),
                  epsabs=1e-9, limit=200)[0]
    assert abs(direct-collision_number(power)) < 1e-6


def series_coefficients(k):
    coeff = [1.0]
    for j in range(8):
        coeff.append(-2*k*(1+j/6)*coeff[-1]
                     / (TF[0]*collision_number(1+(j+1)/6)))
    return np.array(coeff)


def atomic_series(eps, k):
    root = np.asarray(eps)**(1/6)
    return np.polynomial.polynomial.polyval(root, series_coefficients(k))


# Quadrature in v, with u = v**3, removes the soft-collision singularity
gauss_x, gauss_w = np.polynomial.legendre.leggauss(400)
v_node = (gauss_x+1)/2
u_node = v_node**3
du_node = gauss_w/2*3*v_node**2
log_u = np.log(u_node)
log_rest = np.log1p(-u_node)


def march(k, per_decade, electronic=False, start=1e-6, initial="series",
          model=TF, binding=0.0, top=30.0):
    n_history = 8*per_decade
    n_new = int(np.ceil(np.log10(top/start)*per_decade))
    index = np.arange(n_history+n_new+1)
    eps = start*10**((index-n_history)/per_decade)
    h = np.log(10)/per_decade
    y = np.zeros(len(eps))
    low = eps[:n_history+1]
    if initial == "series":
        y[:n_history+1] = atomic_series(low, k)
        if electronic:
            y[:n_history+1] = 1-y[:n_history+1]
    else:
        y[:n_history+1] = float(initial)
    for n in range(n_history+1, len(eps)):
        energy = eps[n]
        rate = (du_node*u_node**(-1.5)
                * scatter(energy*np.sqrt(u_node), model)/(2*energy))
        recoil_position = n+log_u/h
        recoil_gain = np.ones(len(u_node))
        if binding > 0:
            transfer = energy*u_node
            freed = transfer > binding
            remaining = transfer[freed]-binding
            recoil_gain[freed] = remaining/transfer[freed]
            recoil_position[freed] = n+np.log(remaining/energy)/h
        position = np.concatenate((n+log_rest/h, recoil_position))
        loss = np.concatenate((rate*(1-u_node), rate*u_node))
        gain = loss*np.concatenate((np.ones(len(u_node)), recoil_gain))
        left = np.clip(np.floor(position).astype(int), 0, n-1)
        part = np.clip(position-left, 0, 1)
        known = np.sum(gain*((1-part)*y[left]+part*y[left+1]))
        unknown = np.sum(gain[left == n-1]*part[left == n-1])
        electron_rate = k/np.sqrt(energy)
        right = known+electron_rate*(4*y[n-1]-y[n-2])/(2*h)
        if electronic:
            right += electron_rate
        diagonal = electron_rate*(1+1.5/h)+np.sum(loss)-unknown
        y[n] = right/diagonal
    return eps, y


def at(solution, eps):
    return np.interp(np.log(eps), np.log(solution[0]), solution[1])


# Main marches and closure
atomic = march(k_si, 200)
electronic_same = march(k_si, 200, electronic=True)
electronic_other = march(k_si, 130, electronic=True)
same_error = np.max(np.abs(atomic[1]+electronic_same[1]-1))
assert same_error < 1e-9
assert np.all((atomic[1] > 0) & (atomic[1] <= 1))
energies_keV = np.array([1.0, 10.0, 100.0, 1000.0])
reduced = energies_keV*1e3*eps_per_eV
y_values = at(atomic, reduced)
z_values = at(electronic_other, reduced)
sum_error = y_values+z_values-1
assert np.max(np.abs(sum_error)) < 5e-4
series_error = float(at(atomic, 1e-4)-atomic_series(1e-4, k_si))
assert abs(series_error) < 2e-4

# Grid convergence at 100 keV
coarse = march(k_si, 50)
medium = march(k_si, 100)
change_coarse = abs(at(coarse, reduced[2])-at(medium, reduced[2]))
change_fine = abs(at(medium, reduced[2])-at(atomic, reduced[2]))
assert change_fine < change_coarse < 2e-3

# What closure can and cannot detect
false_start = march(k_si, 100, electronic=True, initial=0.0)
false_deficit = 1-at(medium, reduced[2])-at(false_start, reduced[2])
assert false_deficit > 0.003
double_atomic = march(2*k_si, 100)
double_electronic = march(2*k_si, 75, electronic=True)
double_y = at(double_atomic, reduced[2])
double_closure = double_y+at(double_electronic, reduced[2])-1
assert abs(double_closure) < 1e-3
assert abs(double_y/y_values[2]-1) > 0.1

# Residual of the original equation by adaptive quadrature, truncated:
# transfers below about 1.6e-8 of the energy are left out
spline = CubicSpline(np.log(atomic[0]), atomic[1])


def damage(eps):
    return eps*spline(np.log(max(eps, atomic[0][0])))


residuals = []
for eps in reduced[1:3]:
    def original_integrand(s):
        x = eps*s**3
        transfer = x*x/eps
        bracket = damage(eps-transfer)+damage(transfer)-damage(eps)
        return scatter(x)/x**2*bracket*3*eps*s**2
    integral = quad(original_integrand, 0.05, 1, limit=200,
                    epsabs=1e-7, epsrel=1e-6)[0]
    slope = spline(np.log(eps))+spline(np.log(eps), 1)
    residuals.append(slope-integral/(k_si*np.sqrt(eps)))
assert max(abs(r) for r in residuals) < 3e-3

# Random walk: follow an energy quantum, choosing an atom by energy share
table_x = np.geomspace(1e-9, 10, 4000)
log_x = np.log(table_x)
f_x = scatter(table_x)
dlog = np.diff(log_x)
first = f_x*table_x
F = np.r_[0, np.cumsum((first[1:]+first[:-1])/2*dlog)]
F += TF[0]*0.75*table_x[0]**(4/3)
second = f_x/table_x
pieces = (second[1:]+second[:-1])/2*dlog
H = np.r_[np.cumsum(pieces[::-1])[::-1], 0]+1/(4*table_x[-1]**2)
log_F, log_H = np.log(F), np.log(H)


def random_walk(start_eps, count, seed):
    rng = np.random.default_rng(seed)
    eps = np.full(count, start_eps)
    weight = np.ones(count)
    electron_share = np.zeros(count)
    active = np.arange(count)
    soft_fraction, stop_eps = 2e-3, 2e-4
    while len(active):
        e = eps[active]
        le = np.log(e)
        lm = le+0.5*np.log(soft_fraction)
        F_e = np.exp(np.interp(le, log_x, log_F))
        F_m = np.exp(np.interp(lm, log_x, log_F))
        H_e = np.exp(np.interp(le, log_x, log_H))
        H_m = np.exp(np.interp(lm, log_x, log_H))
        jump_rate = F_e/e**2
        stay_rate = H_m-H_e
        total = jump_rate+stay_rate
        soft_loss = F_m/e
        drift = k_si*np.sqrt(e)+soft_loss
        path = rng.exponential(size=len(e))/total
        cap = 0.02*e/drift
        event = path < cap
        path = np.minimum(path, cap)
        middle = e-drift*path/2
        electron_loss = k_si*np.sqrt(middle)
        new_e = e-(electron_loss+soft_loss)*path
        new_weight = weight[active]*np.exp(-electron_loss*path/middle)
        electron_share[active] += weight[active]-new_weight
        weight[active] = new_weight
        jump = event & (rng.random(len(e)) < jump_rate/total)
        stay = event & ~jump
        if np.any(jump):
            target = np.log(rng.uniform(1e-14, 1, jump.sum())*F_e[jump])
            lx = np.interp(target, log_F, log_x)
            new_e[jump] *= np.exp(2*(lx-le[jump]))
        if np.any(stay):
            target = H_e[stay]+rng.random(stay.sum())*stay_rate[stay]
            lx = np.interp(-np.log(target), -log_H, log_x)
            u = np.minimum(np.exp(2*(lx-le[stay])), 1-1e-12)
            accept = rng.random(len(u)) < 1-u
            new_e[stay] *= np.where(accept, 1-u, 1)
        eps[active] = new_e
        active = active[new_e > stop_eps]
    electron_share += weight*(1-atomic_series(eps, k_si))
    return electron_share.mean(), electron_share.std(ddof=1)/np.sqrt(count)


walk_z, walk_se = random_walk(reduced[1], 20000, 20)
walk_error = y_values[1]+walk_z-1
# Extra 0.001 covers finite path steps and averaged soft collisions
assert abs(walk_error) < 4*walk_se+1e-3


# Low-energy start requires nuclear stopping to dominate electronic stopping
def stopping_ratio(eps, model):
    # x = eps*s**3 keeps the nuclear-stopping integral smooth
    nuclear = quad(lambda s: scatter(eps*s**3, model)*3*s*s, 0, 1)[0]
    return k_si*np.sqrt(eps)/nuclear


tf_ratios = [stopping_ratio(e, TF) for e in (1e-8, 1e-4)]
lj_ratios = [stopping_ratio(e, LJ) for e in (1e-8, 1e-4)]
assert tf_ratios[0] < tf_ratios[1] and lj_ratios[0] > lj_ratios[1]

# Response of nu to trial changes in the model, not sizes of real effects.
# The binding run charges only recoils that receive more than 4.6 eV
# from atoms above 15 eV, including recoils too weak to leave their sites
cut = displacement_eV*eps_per_eV
k_low, k_high = march(0.8*k_si, 100), march(1.2*k_si, 100)
cut_base = march(k_si, 100, start=cut, initial=1.0)
cut_lj = march(k_si, 100, start=cut, initial=1.0, model=LJ)
cut_bound = march(k_si, 100, start=cut, initial=1.0,
                  binding=binding_eV*eps_per_eV)
robinson = 1/(1+k_si*(3.4008*reduced**(1/6)
                      + 0.40244*reduced**0.75+reduced))

print(f"Silicon Z = {Z}, mass = {mass_u:.4f} u")
print(f"screening length = {screen*1e9:.5f} nm")
print(f"energy at eps=1 = {1e-3/eps_per_eV:.3f} keV")
print(f"electronic coefficient k = {k_si:.5f}")
coefficients = series_coefficients(k_si)
print("series a1,a2,a3 =", *[f"{a:.5f}" for a in coefficients[1:4]])
print(f"J(7/6) = {collision_number(7/6):.6f}")
print("start eps = 1e-6; grids = 200 and 130 per decade")
print(f"start atomic fraction = {float(atomic_series(1e-6,k_si)):.6f}")
for i, E in enumerate(energies_keV):
    print(f"E={E:g} keV, eps={reduced[i]:.5f}, nu/E={y_values[i]:.5f}")
    print(f"  nu={E*y_values[i]:.4f}, eta={E*z_values[i]:.4f} keV")
    print(f"  sum={E*(1+sum_error[i]):.5f} keV, error/E={sum_error[i]:.2e}")
    print(f"  Robinson fit nu={E*robinson[i]:.4f} keV")
print(f"same-grid maximum closure error/E = {same_error:.2e}")
print(f"march minus series at eps=1e-4: {series_error:.2e}")
print(f"100 keV y change, 50 to 100/decade: {change_coarse:.2e}")
print(f"100 keV y change, 100 to 200/decade: {change_fine:.2e}")
print("truncated-equation residual/electronic stopping, 10 and 100 keV:")
print("  "+", ".join(f"{r:.2e}" for r in residuals))
print(f"10 keV walk eta/E = {walk_z:.5f} +/- {walk_se:.5f} (1 s.e.)")
print(f"10 keV march nu + walk eta = {10*(1+walk_error):.4f} keV")
print(f"false eta start, 100 keV deficit = {100*false_deficit:.3f} keV")
print(f"doubled k, 100 keV nu = {100*double_y:.3f} keV")
print(f"doubled k closure error/E = {double_closure:.2e}")
pairs = 0.8*y_values[2]*1e5/(2*displacement_eV)
print(f"rough displacement energy = {displacement_eV:.1f} eV")
print(f"100 keV displacement estimate = {pairs:.0f} atoms")
print(f"rough binding loss = {binding_eV:.1f} eV per charged recoil")
for i in (0, 2):
    eps = reduced[i]
    base, cut_y = at(medium, eps), at(cut_base, eps)
    print(f"Changes in nu at {energies_keV[i]:g} keV (percent):")
    print(f"  k -20%: {100*(at(k_low,eps)/base-1):.2f}; "
          f"k +20%: {100*(at(k_high,eps)/base-1):.2f}")
    print(f"  no electronic loss below 15 eV: {100*(cut_y/base-1):.2f}")
    print(f"  Lenz-Jensen, same cutoff: {100*(at(cut_lj,eps)/cut_y-1):.2f}")
    print(f"  binding, same cutoff: {100*(at(cut_bound,eps)/cut_y-1):.2f}")
speed_ratio = np.sqrt(2*1e6*const.e/mass)/(v_bohr*Z**(2/3))
electron_transfer = 4*const.m_e*mass/(const.m_e+mass)**2*1e5
print(f"1 MeV speed/Thomas-Fermi speed = {speed_ratio:.4f}")
print(f"100 keV maximum transfer to electron at rest = {electron_transfer:.3f} eV")
print("every check passed")
```

Output:

```
Silicon Z = 14, mass = 28.0855 u
screening length = 0.01375 nm
energy at eps=1 = 41.066 keV
electronic coefficient k = 0.14659
series a1,a2,a3 = -0.47230 0.14748 -0.03890
J(7/6) = 0.474233
start eps = 1e-6; grids = 200 and 130 per decade
start atomic fraction = 0.954207
E=1 keV, eps=0.02435, nu/E=0.78111
  nu=0.7811, eta=0.2189 keV
  sum=1.00000 keV, error/E=3.11e-06
  Robinson fit nu=0.7839 keV
E=10 keV, eps=0.24351, nu/E=0.68423
  nu=6.8423, eta=3.1578 keV
  sum=10.00007 keV, error/E=6.75e-06
  Robinson fit nu=6.8961 keV
E=100 keV, eps=2.43510, nu/E=0.47626
  nu=47.6264, eta=52.3753 keV
  sum=100.00172 keV, error/E=1.72e-05
  Robinson fit nu=48.7752 keV
E=1000 keV, eps=24.35097, nu/E=0.15491
  nu=154.9077, eta=845.0893 keV
  sum=999.99709 keV, error/E=-2.91e-06
  Robinson fit nu=164.8761 keV
same-grid maximum closure error/E = 1.35e-10
march minus series at eps=1e-4: -8.62e-06
100 keV y change, 50 to 100/decade: 1.01e-04
100 keV y change, 100 to 200/decade: 3.52e-05
truncated-equation residual/electronic stopping, 10 and 100 keV:
  -1.68e-05, -7.97e-06
10 keV walk eta/E = 0.31672 +/- 0.00064 (1 s.e.)
10 keV march nu + walk eta = 10.0095 keV
false eta start, 100 keV deficit = 1.949 keV
doubled k, 100 keV nu = 27.818 keV
doubled k closure error/E = 9.82e-06
rough displacement energy = 15.0 eV
100 keV displacement estimate = 1270 atoms
rough binding loss = 4.6 eV per charged recoil
Changes in nu at 1 keV (percent):
  k -20%: 4.90; k +20%: -4.61
  no electronic loss below 15 eV: 11.19
  Lenz-Jensen, same cutoff: -20.47
  binding, same cutoff: -28.34
Changes in nu at 100 keV (percent):
  k -20%: 13.41; k +20%: -11.18
  no electronic loss below 15 eV: 11.19
  Lenz-Jensen, same cutoff: -23.27
  binding, same cutoff: -28.65
1 MeV speed/Thomas-Fermi speed = 0.2063
100 keV maximum transfer to electron at rest = 7.813 eV
every check passed
```
